\section{Model, conventions and result}

A Dirac particle crosses a square barrier without reflection when a whole number of half wavelengths fits into the barrier, and at fixed energy its transmission does not decay to zero as the barrier is made arbitrarily high. Both statements follow from one formula. We derive it first by matching plane waves, and then by integrating the equations obeyed by the probability density and its companion quantities.

The Hamiltonian acts on a two-component wave function $\psi=(u,w)^{\mathsf T}$:
\begin{equation}
H=-i\hbar v\,\sigma_x\frac{d}{dx}+\Delta\,\sigma_z+U(x),\qquad
\sigma_x=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad
\sigma_z=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.
\label{eq:H}
\end{equation}
Where $U=0$, a plane wave of momentum $p$ has the energy $\pm\sqrt{\Delta^2+v^2p^2}$, so there are two bands separated by a gap $2\Delta$. We write $\Delta=mv^2$. The upper band then starts as $\Delta+\frac{1}{2}\,p^2/m$, which identifies $m>0$ as the band-edge mass.

We take \eqref{eq:H} as the definition of a model two-band semiconductor channel, with carriers at normal incidence on a gate-defined barrier. With $v=c$ and $m$ equal to the electron mass, it also describes an electron in vacuum moving along $x$. The four-component Dirac equation in the standard representation then splits into two copies of \eqref{eq:H}, one for the first and fourth components and one for the second and third, so both spin states have the same transmission.

The potential energy is $U=V>0$ for $0<x<a$ and $U=0$ elsewhere. It multiplies the unit matrix and therefore shifts both band edges equally. The particle arrives from the left with an energy $E>\Delta$, measured from the middle of the gap outside the barrier. In the derivations we set $\hbar=v=1$. Then $\Delta=m$, momenta and wave numbers coincide, and $1/m$ stands for the reduced Compton wavelength $\ell=\hbar/(mv)$.

Written out, $H\psi=E\psi$ is the pair of first-order equations
\begin{equation}
u'=i(\varepsilon+m)\,w,\qquad w'=i(\varepsilon-m)\,u,\qquad \varepsilon=E-U(x).
\label{eq:dirac}
\end{equation}
Because $U$ is bounded, $u$ and $w$ are continuous at the barrier edges, while their derivatives may jump. The probability density is $\rho=|u|^2+|w|^2$, and the current that goes with it is $j=\psi^\dagger\sigma_x\psi=u^*w+w^*u$.

Outside the barrier the general solution is
\begin{equation}
u=\alpha e^{ipx}+\beta e^{-ipx},\qquad
w=\lambda\left(\alpha e^{ipx}-\beta e^{-ipx}\right),
\label{eq:outside}
\end{equation}
with separate constants $\alpha$ and $\beta$ on each side, and with
\begin{equation}
p=\sqrt{E^2-m^2},\qquad \lambda=\frac{p}{E+m}=\frac{E-m}{p}.
\label{eq:lambda}
\end{equation}
Its current is $j=j_+-j_-$, where $j_+=2\lambda|\alpha|^2$ flows to the right and $j_-=2\lambda|\beta|^2$ to the left. No wave arrives from the right. The transmission $T$ is the ratio of $j_+$ on the right to $j_+$ on the left.

Inside the barrier we define
\begin{equation}
q^2=(E-V)^2-m^2.
\label{eq:q}
\end{equation}
For $E>V+m$, $q$ is real and the particle travels in the upper band of the barrier. For $|E-V|<m$ the energy lies in the gap, and $q=i\gamma$ with $\gamma=\sqrt{m^2-(E-V)^2}$. For $m<E<V-m$, a range that exists when $m<V/2$ and is called the Klein zone, $q$ is real again and the particle travels in the lower band of the barrier.

The result to be derived covers all three ranges:
\begin{equation}
T=\left[1+\frac{m^2V^2}{p^2}\,\frac{\sin^2 qa}{q^2}\right]^{-1}.
\label{eq:T}
\end{equation}
Here $\sin(qa)/q$ means $\sinh(\gamma a)/\gamma$ in the gap and $a$ at $q=0$. For real $q$, $T=1$ at $|q|a=n\pi$ for every positive integer $n$. As $V\to\infty$ at fixed $E$ and $a$, $T$ oscillates between $p^2/E^2$ and 1, and its average over the phase $qa$ tends to $p/E$.

\section{First route: matching plane waves}

\subsection{Amplitudes}

Give the incident wave unit amplitude, and call the reflected and transmitted amplitudes $r$ and $t$. For $q\neq0$ the solutions of \eqref{eq:dirac} in the three regions are
\begin{equation}
\psi=\begin{cases}
\begin{pmatrix}1\\ \lambda\end{pmatrix}e^{ipx}+r\begin{pmatrix}1\\ -\lambda\end{pmatrix}e^{-ipx}, & x<0,\\[3ex]
C\begin{pmatrix}1\\ \mu\end{pmatrix}e^{iqx}+D\begin{pmatrix}1\\ -\mu\end{pmatrix}e^{-iqx}, & 0<x<a,\\[3ex]
t\begin{pmatrix}1\\ \lambda\end{pmatrix}e^{ip(x-a)}, & x>a,
\end{cases}
\label{eq:ansatz}
\end{equation}
where $\mu=q/(E-V+m)=(E-V-m)/q$. The two outer regions have the same $\lambda$, so $T=|t|^2$ and the reflection probability is $|r|^2$.

Let $\kappa=\mu/\lambda$ measure the mismatch between the component ratios inside and outside. Continuity of $u$ and $w$ at the two edges gives four equations:
\begin{equation}
\begin{aligned}
1+r&=C+D, & 1-r&=\kappa\,(C-D),\\
t&=Ce^{iqa}+De^{-iqa}, & t&=\kappa\left(Ce^{iqa}-De^{-iqa}\right).
\end{aligned}
\label{eq:match}
\end{equation}
The lower pair fixes the interior amplitudes,
\begin{equation}
C=\frac t2\left(1+\frac1\kappa\right)e^{-iqa},\qquad
D=\frac t2\left(1-\frac1\kappa\right)e^{iqa}.
\end{equation}
Inserting them in the upper pair, we obtain
\begin{equation}
1+r=t\left(\cos qa-\frac i\kappa\sin qa\right),\qquad
1-r=t\left(\cos qa-i\kappa\sin qa\right).
\end{equation}
The sum and the difference of these two equations are
\begin{equation}
\frac1t=\cos qa-\frac i2\left(\kappa+\frac1\kappa\right)\sin qa,\qquad
\frac rt=\frac i2\left(\kappa-\frac1\kappa\right)\sin qa.
\label{eq:tk}
\end{equation}
Reversing the sign of $q$ reverses both $\kappa$ and $\sin qa$. The amplitudes therefore do not depend on which root of \eqref{eq:q} is taken.

\subsection{Transmission}

The two forms of $\lambda$ and of $\mu$ put $\kappa$ and its inverse over a common denominator:
\begin{equation}
\kappa=\frac{(E+m)(E-V-m)}{pq},\qquad
\frac1\kappa=\frac{(E-m)(E-V+m)}{pq}.
\end{equation}
The numerators are $p^2-V(E+m)$ and $p^2-V(E-m)$. Hence
\begin{equation}
\kappa+\frac1\kappa=\frac{2(p^2-EV)}{pq},\qquad
\kappa-\frac1\kappa=-2\,\frac{mV}{pq},
\label{eq:kappa}
\end{equation}
and \eqref{eq:tk} becomes
\begin{equation}
\frac1t=\cos qa-i\,\frac{p^2-EV}{p}\,\frac{\sin qa}{q},\qquad
\frac rt=-i\,\frac{mV}{p}\,\frac{\sin qa}{q}.
\label{eq:amps}
\end{equation}
Both $\cos qa$ and $\sin(qa)/q$ are real, whether $q$ is real or imaginary, so the real and imaginary parts of $1/t$ can be read off in every energy range. Substituting $q^2=p^2-2EV+V^2$ and $E^2=p^2+m^2$ verifies the identity
\begin{equation}
(p^2-EV)^2=p^2q^2+m^2V^2.
\label{eq:identity}
\end{equation}
With it, the squared modulus of $1/t$ is
\begin{equation}
\frac1{|t|^2}=\cos^2qa+\left(1+\frac{m^2V^2}{p^2q^2}\right)\sin^2qa
=1+\frac{m^2V^2}{p^2}\,\frac{\sin^2qa}{q^2},
\end{equation}
which is \eqref{eq:T}. The last term equals $|r/t|^2$, so $|r|^2+|t|^2=1$. Solutions of the linear system \eqref{eq:dirac} depend continuously on $E$, and the formula therefore extends to $q=0$ as a limit.

\subsection{Resonances and the high barrier}

For real nonzero $q$, choose in this subsection the root that makes $\kappa>0$, so that the wave with amplitude $C$ carries current to the right. In the Klein zone this is the negative root. The number $b=(1-\kappa)/(1+\kappa)$ then obeys $|b|<1$. Writing the sine and cosine in \eqref{eq:tk} as exponentials of $\theta=qa$ gives
\begin{equation}
t=\frac{(1-b^2)\,e^{i\theta}}{1-b^2e^{2i\theta}}
=(1-b^2)\sum_{k=0}^{\infty}b^{2k}e^{i(2k+1)\theta}.
\label{eq:series}
\end{equation}
Term $k$ is a wave that has crossed the barrier $2k+1$ times and has been reflected $2k$ times at its edges. At $|\theta|=n\pi$ all terms are in phase, and they add up to $t=(-1)^n$. This is the transmission resonance. Halfway between resonances the terms alternate in sign, and $T$ takes its smallest value at fixed $b$, namely $T_{\min}=[(1-b^2)/(1+b^2)]^2$.

Averaging $|t|^2$ uniformly over $\theta$ at fixed $b$ removes the cross terms between different $k$. What remains is a geometric series:
\begin{equation}
\langle T\rangle=(1-b^2)^2\sum_{k=0}^\infty b^{4k}
=\frac{1-b^2}{1+b^2}=\frac{2}{\kappa+1/\kappa}
=\frac{p\,|q|}{|p^2-EV|}.
\label{eq:avg1}
\end{equation}
Thus $T_{\min}=\langle T\rangle^2$. As $V\to\infty$ at fixed $E$, the ratio $|q|/V$ tends to 1, so $\langle T\rangle\to p/E$ and $T_{\min}\to p^2/E^2$.

\section{Second route: equations for the densities}

\subsection{Four real quantities}

The second route works with real quantities and needs no plane waves inside the barrier. Define
\begin{equation}
\rho=|u|^2+|w|^2,\quad s=|u|^2-|w|^2,\quad
j=u^*w+w^*u,\quad y=-i\,(u^*w-w^*u).
\end{equation}
All four are continuous because $u$ and $w$ are. For real $U$, the product rule and \eqref{eq:dirac} give
\begin{equation}
\left(|u|^2\right)'=-(\varepsilon+m)\,y,\qquad
\left(|w|^2\right)'=(\varepsilon-m)\,y,\qquad
(u^*w)'=i(\varepsilon s-m\rho).
\end{equation}
Adding and subtracting the first two equations, and splitting the third into real and imaginary parts, yields a closed system:
\begin{equation}
\rho'=-2my,\qquad s'=-2\varepsilon y,\qquad
y'=2(\varepsilon s-m\rho),\qquad j'=0.
\label{eq:system}
\end{equation}
The last equation is current conservation: the difference $j_+-j_-$ is the same on both sides of the barrier.

\subsection{An integral formula for the transmission}

To separate incident from reflected current we also need the sum $j_++j_-$. Consider the combination
\begin{equation}
K=E\rho-ms=(E-m)|u|^2+(E+m)|w|^2.
\end{equation}
Insert the exterior solution \eqref{eq:outside} and use $(E+m)\lambda^2=E-m=p\lambda$. The interference terms cancel, leaving
\begin{equation}
K=2p\lambda\left(|\alpha|^2+|\beta|^2\right)=p\,(j_++j_-)
\qquad\text{outside the barrier}.
\label{eq:Kout}
\end{equation}
At any position, the system \eqref{eq:system} gives
\begin{equation}
K'=-2mEy+2m\varepsilon y=-2mUy.
\label{eq:Kprime}
\end{equation}

The transmitted current cannot vanish: that would require $\psi(a)=0$, and then \eqref{eq:dirac} would make $\psi$ zero everywhere. We may therefore normalise it to 1. On the right, $j_+=1$ and $j_-=0$, so $K(a)=p$. On the left, $j_+=1/T$ and, by current conservation, $j_-=1/T-1$, so $K(0)=p\,(2/T-1)$. Integrating \eqref{eq:Kprime} from 0 to $a$ and solving for $1/T$ gives
\begin{equation}
\frac1T=1+\frac mp\int_0^a U(x)\,y(x)\,dx.
\label{eq:rule}
\end{equation}
The transmission is now determined by the single real function $y$.

\subsection{Solution for the square barrier}

Inside the barrier $\varepsilon=E-V$ is constant. Differentiating the equation for $y$ in \eqref{eq:system} and eliminating $s'$ and $\rho'$, we find
\begin{equation}
y''=2\left(-2\varepsilon^2+2m^2\right)y=-4q^2y.
\label{eq:osc}
\end{equation}
The starting values come from the right edge. There the wave is purely outgoing with unit current, so $w=\lambda u$ and $|u|^2=1/(2\lambda)$. With \eqref{eq:lambda} this means
\begin{equation}
\rho(a)=\frac Ep,\qquad s(a)=\frac mp,\qquad y(a)=0.
\end{equation}
Just inside that edge, \eqref{eq:system} gives the slope
\begin{equation}
y'(a^-)=2\left[(E-V)\frac mp-m\frac Ep\right]=-2\,\frac{mV}{p}.
\end{equation}
The solution of \eqref{eq:osc} with these data, and its integral, are
\begin{equation}
y(x)=\frac{mV}{p}\,\frac{\sin 2q(a-x)}{q},\qquad
\int_0^a y\,dx=\frac{mV}{p}\,\frac{1-\cos2qa}{2q^2}
=\frac{mV}{p}\,\frac{\sin^2qa}{q^2}.
\label{eq:y}
\end{equation}
In the gap the sine becomes a hyperbolic sine. At $q=0$ the solution is the straight line $y=2(a-x)\,mV/p$, whose integral is $mVa^2/p$. In each case, substitution in \eqref{eq:rule} gives \eqref{eq:T}.

\subsection{Resonances and the high barrier}

For real $q$ the function $y$ has the period $\pi/|q|$. At $|q|a=n\pi$ with $n\geq1$ the barrier holds $n$ full periods, the integral vanishes, and $T=1$. The point $q=0$ is not a resonance, because $y$ keeps one sign there and
\begin{equation}
T(q=0)=\left[1+\frac{m^2V^2a^2}{p^2}\right]^{-1}<1.
\label{eq:edge}
\end{equation}

For real nonzero $q$, write
\begin{equation}
T=\frac{1}{1+F\sin^2\theta},\qquad F=\frac{m^2V^2}{p^2q^2},\qquad \theta=qa.
\label{eq:F}
\end{equation}
As the phase varies at fixed $F$, the transmission moves between $T_{\min}=1/(1+F)$ and 1. The substitution $\tau=\tan\theta$ evaluates its average:
\begin{equation}
\langle T\rangle=\frac2\pi\int_0^{\pi/2}\frac{d\theta}{1+F\sin^2\theta}
=\frac2\pi\int_0^\infty\frac{d\tau}{1+(1+F)\tau^2}=\frac1{\sqrt{1+F}}.
\label{eq:avg2}
\end{equation}
By \eqref{eq:identity}, this agrees with \eqref{eq:avg1}. As $V\to\infty$ at fixed $E$ and $a$, the phase grows without bound while $F\to m^2/p^2$, so $1+F\to E^2/p^2$. The transmission keeps oscillating and has no limit, but its lower envelope and its average converge:
\begin{equation}
T_{\min}\to\frac{p^2}{E^2},\qquad \langle T\rangle\to\frac pE.
\label{eq:limit}
\end{equation}
The limiting average equals the group velocity $dE/dp$ of the incident particle in units of $v$.

\section{A worked barrier}

Take $V=4\,mv^2$ and $a=5\,\ell$. For the model channel we assume a half gap $\Delta$ of 0.1 eV and a velocity $v$ of 1.0 × 10⁶ m/s. Then $\ell$ is 6.58 nm, and the barrier is 400 meV high and 32.9 nm wide. For an electron in vacuum the same dimensionless barrier is 2.04 MeV high and 1.93 pm wide. The energies quoted in meV below belong to the model channel.

Setting $|q|=q_n=n\pi/a$ in \eqref{eq:q} gives two series of resonance energies,
\begin{equation}
E_n^{\pm}=V\pm\sqrt{m^2+q_n^2}.
\label{eq:En}
\end{equation}
The upper series lies above the barrier and has no last member. The lower series lies in the Klein zone and must satisfy $E_n^->m$, which requires $n<(a/\pi)\sqrt{(V-m)^2-m^2}$. This bound is 4.50 here, so the Klein zone holds four resonances.

Near a resonance at $E_n$, where the outside momentum is $p_n$, we expand $\sin qa$ with $dq/dE=(E-V)/q$. To second order in $E-E_n$,
\begin{equation}
\frac1T=1+\left[\frac{2(E-E_n)}{\Gamma_n}\right]^2,\qquad
\Gamma_n=\frac{2p_nq_n^2}{mVa\,|E_n-V|},
\label{eq:width}
\end{equation}
which defines the width $\Gamma_n$ through the curvature of the peak.

The second route also gives the density in the barrier. Integrating $\rho'=-2my$ from the right edge, with $y$ from \eqref{eq:y}, we get
\begin{equation}
\rho(x)=\frac Ep+\frac{2m^2V}{p}\,\frac{\sin^2q(a-x)}{q^2}.
\label{eq:rho}
\end{equation}
At resonance the incident density is $E/p$ and the squared sine averages to $1/2$ across the barrier. The mean interior density therefore exceeds the incident density by the factor $G_n=1+m^2V/(E_nq_n^2)$. The four Klein-zone resonances have the following values.

\begin{center}
\begin{tabular}{ccccc}
\hline
$n$ & $E_n^-/\Delta$ & $E_n^--\Delta$ (meV) & $\Gamma_n$ (meV) & $G_n$\\
\hline
1 & 2.819 & 181.9 & 8.8 & 4.59\\
2 & 2.394 & 139.4 & 21.4 & 2.06\\
3 & 1.866 & 86.6 & 26.2 & 1.60\\
4 & 1.295 & 29.5 & 19.2 & 1.49\\
\hline
\end{tabular}
\end{center}

The resonance $n=1$, closest to the lower band edge of the barrier, is the narrowest of the four and has the largest density enhancement. At that band edge, $E=V-m$, equation \eqref{eq:edge} gives a transmission of 0.0196. In the middle of the barrier's gap, where $E=V$ and $\gamma=m$, the transmission is 1.70 × 10⁻⁴. At the upper band edge it is 0.0566, and it returns to 1 at $E_1^+=5.181\,\Delta$.

To follow the approach to \eqref{eq:limit}, hold the width fixed, set $E=2\,\Delta$, and raise the barrier of the model.

\begin{center}
\begin{tabular}{cccc}
\hline
$V/\Delta$ & $T$ & $T_{\min}$ & $\langle T\rangle$\\
\hline
4 & 0.540 & 0.360 & 0.600\\
10 & 0.693 & 0.654 & 0.809\\
100 & 0.996 & 0.742 & 0.862\\
$\infty$ & no limit & 0.750 & 0.866\\
\hline
\end{tabular}
\end{center}

Along these rows both the lower envelope and the phase average increase with the height of the barrier.

\section{What each route assumes}

\subsection{Shared premises}

Both routes treat one particle in a stationary, coherent state of \eqref{eq:H}, moving normal to the barrier with $E>m$. The potential is prescribed and does not respond to the particle. The parameters $m$ and $v$ are the same in all regions, the potential shifts both bands equally, and it vanishes on both sides of the barrier. Both routes use the continuity of $\psi$, the exterior solution \eqref{eq:outside}, and the absence of a wave arriving from the right.

The phase average gives equal weight to all values of $qa$ at fixed $E$ and $V$. It is therefore the average over barriers whose widths are spread uniformly across one period $\pi/|q|$. The limit $V\to\infty$ is taken at fixed $E$, $m$ and $a$, with the edges kept abrupt.

\subsection{The first route}

Plane-wave matching assumes a constant interior potential from its first line, since \eqref{eq:ansatz} is built from the solutions of a uniform region. It needs two independent exponentials, hence $q\neq0$, and reaches the band edges of the barrier by continuity. The series \eqref{eq:series} further assumes real $q$ and the root with $\kappa>0$.

The algebra up to \eqref{eq:amps} does not use the reality of $V$, which enters when the modulus of $t$ is taken. Current conservation is not an input, and $|r|^2+|t|^2=1$ emerges as a check. This route delivers the phases of $r$ and $t$ together with their magnitudes.

\subsection{The second route}

The density method assumes a real potential from its first line, since \eqref{eq:system} depends on it, and it uses current conservation to fix the reflected current. It requires no choice of root for $q$ and treats $q=0$ directly. This route gives $T$ and the interior density.

The square shape first enters at \eqref{eq:osc}. The integral formula \eqref{eq:rule} therefore holds for any real, bounded, piecewise continuous profile confined to $0<x<a$. Its derivation remains valid at $m=0$, where it gives $T=1$ for every such profile: within this model, reflection at normal incidence requires a nonzero gap.